# Exactness of the Pair Approximation on Open Chains and Finite Trees

## Result

Take $N$ sites joined by bonds into a finite tree: the sites are connected and there is no closed path. An open chain is the special case without branching. Site $i$ has $d_i$ bonds and carries a species $\sigma_i$ from a finite set. The energy contains bond and site terms,

$$H(\sigma)=\sum_{(ij)}\varepsilon_{ij}(\sigma_i,\sigma_j)+\sum_i h_i(\sigma_i),$$

all finite, and $T>0$. The chemical potentials are part of $h_i$, so the composition may fluctuate. Then the Boltzmann distribution $P=e^{-H/kT}/Z$ is

$$P(\sigma)=\frac{\prod_{(ij)}p_{ij}(\sigma_i,\sigma_j)}{\prod_i p_i(\sigma_i)^{\,d_i-1}},\tag{1}$$

where $p_{ij}$ and $p_i$ are its own pair and point marginals. Moreover, the pair functional of the cluster variation method,

$$F_{\rm pair}[b]=\sum_{(ij)}\langle\varepsilon_{ij}\rangle_b+\sum_i\langle h_i\rangle_b-kT\Big[\sum_{(ij)}S_{ij}-\sum_i(d_i-1)S_i\Big],\tag{2}$$

has the minimum $-kT\ln Z$, reached at $b=p$ and nowhere else. Here $S_{ij}=-\sum b_{ij}\ln b_{ij}$ and $S_i=-\sum b_i\ln b_i$ are entropies in units of $k$. The trial marginals $b$ are non-negative, normalised and locally consistent: $\sum_{\sigma_j}b_{ij}(\sigma_i,\sigma_j)=b_i(\sigma_i)$ for every bond at $i$.

## Removing one leaf

A tree with $N\ge2$ has a site with a single bond, a leaf. To find one, walk along bonds without turning back. No site is met twice, since there is no closed path, so the walk must end, and it ends at a leaf.

Let $l$ be a leaf and $a$ its neighbour. Write $H=H'+\varepsilon_{al}+h_l$, where $H'$ does not contain $\sigma_l$, and define

$$m(\sigma_a)=\sum_{\sigma_l}e^{-[\varepsilon_{al}(\sigma_a,\sigma_l)+h_l(\sigma_l)]/kT}.$$

Summing $P$ over $\sigma_l$ gives the distribution of the remaining sites,

$$P'=\frac{1}{Z}\,e^{-H'/kT}\,m(\sigma_a).$$

This is a Boltzmann distribution on a tree of $N-1$ sites, with $h_a$ replaced by $h_a-kT\ln m$. Its marginals are those of $P$, because $P'$ is itself a marginal of $P$. Division gives

$$\frac{P}{P'}=\frac{e^{-[\varepsilon_{al}+h_l]/kT}}{m(\sigma_a)}.\tag{3}$$

The right side depends on $\sigma_a$ and $\sigma_l$ alone: given its neighbour, the leaf is independent of all other sites. Multiply (3) by $P'$ and sum over every site except $a$ and $l$. On the left this gives $p_{al}$; on the right, $p_a$ times the same ratio. The ratio is therefore $p_{al}/p_a$, and

$$P=P'\,\frac{p_{al}(\sigma_a,\sigma_l)}{p_a(\sigma_a)}.\tag{4}$$

## Induction

For $N=1$ we have $d_1=0$, and (1) reads $P=1/p_1^{-1}=p_1$, which is true. Suppose (1) holds for $N-1$ sites and apply it to $P'$. In the smaller tree, $a$ has $d_a-1$ bonds, so $p_a$ stands in the denominator with exponent $d_a-2$. The factor in (4) raises this to $d_a-1$ and supplies the missing pair marginal. The leaf needs exponent $d_l-1=0$, and indeed $p_l$ does not appear. This proves (1).

For an open chain, the end sites have exponent 0 and the inner sites exponent 1:

$$P=\frac{p_{12}\,p_{23}\cdots p_{N-1,N}}{p_2\,p_3\cdots p_{N-1}}.$$

## Entropy and free energy

Averaging $-\ln P$ from (1) uses one marginal per term, so

$$S=\sum_{(ij)}S_{ij}-\sum_i(d_i-1)S_i.\tag{5}$$

The energy also depends on pair and point marginals alone. From $\ln P=-H/kT-\ln Z$, averaging gives $-S=-\langle H\rangle/kT-\ln Z$, hence $\langle H\rangle-kTS=-kT\ln Z$. Therefore $F_{\rm pair}[p]=-kT\ln Z$.

This shows that the functional has the right value at the right marginals. It remains to show that no other $b$ gives a lower or equal value.

## Why the minimum is exact

Given any locally consistent $b$, choose a root $r$. Every other site $j$ has one parent $a(j)$, its neighbour on the path to the root. Define

$$Q(\sigma)=b_r(\sigma_r)\prod_{j\ne r}b(\sigma_j|\sigma_{a(j)}),\qquad b(\sigma_j|\sigma_a)=\frac{b_{aj}(\sigma_a,\sigma_j)}{b_a(\sigma_a)}.$$

If $b_a(\sigma_a)=0$, take any normalised conditional distribution; such states receive no weight in $Q$.

*$Q$ has the marginals $b$.* To find the marginal of the bond between $j$ and its parent, first sum over all sites off the path from $r$ to $j$, outermost first. Each sum gives 1. Then sum over the path from the root. Local consistency gives $\sum_{\sigma_r}b_r\,b(\sigma_1|\sigma_r)=\sum_{\sigma_r}b_{r1}=b_1$ for the next site, and so on, until $b_a\,b(\sigma_j|\sigma_a)=b_{aj}$ remains. Summing this too gives 1, so $Q$ is normalised.

*$Q$ has the entropy in (2).* A site $i\ne r$ is a parent $d_i-1$ times, which puts $b_i^{d_i-1}$ in the denominator. The root is a parent $d_r$ times, but $b_r$ also stands once in the numerator. Thus, where $Q>0$, it has the form (1) with $b$ for $p$, and its entropy has the form (5).

Hence $F_{\rm pair}[b]=\langle H\rangle_Q-kTS[Q]$. Inserting $H=-kT\ln P-kT\ln Z$,

$$F_{\rm pair}[b]=-kT\ln Z+kT\,D,\qquad D=\sum_\sigma Q\ln\frac{Q}{P}.\tag{6}$$

Since $\ln x\le x-1$, with equality only at $x=1$,

$$-D=\sum_{Q>0}Q\ln\frac PQ\le\sum_{Q>0}(P-Q)\le0.$$

Both equalities together require $Q=P$, hence $b=p$. The approximation is exact because on a tree every locally consistent set of marginals belongs to a real distribution whose entropy is exactly the pair expression (5).

## The quasi-chemical relation

Cutting the bond $(ij)$ splits the tree into two parts. Summing each part over all its sites except $i$ or $j$ gives

$$p_{ij}(\sigma_i,\sigma_j)=e^{-\varepsilon_{ij}(\sigma_i,\sigma_j)/kT}g_i(\sigma_i)\,g_j(\sigma_j),$$

with $1/Z$ absorbed in $g_i$. For two species the $g$ factors cancel in the ratio

$$\frac{p_{ij}(AB)\,p_{ij}(BA)}{p_{ij}(AA)\,p_{ij}(BB)}=e^{[\varepsilon_{ij}(AA)+\varepsilon_{ij}(BB)-\varepsilon_{ij}(AB)-\varepsilon_{ij}(BA)]/kT}.$$

The site terms affect the four probabilities but not this ratio.

## A six-site alloy

Two inner sites are bonded to each other, and each carries two leaves. Unlike bonds have energy $-w$ with $w=10$ zJ ($1\ \text{zJ}=10^{-21}$ J), and like bonds have energy zero. The site term is $h(A)=0$, $h(B)=-\mu$, with $\mu=\mu_B-\mu_A=4$ zJ. At $T=600$ K, $kT=8.28389$ zJ, so

$$\alpha=e^{w/kT}=3.34398,\qquad c=e^{\mu/kT}=1.62071.$$

**Partition function.** The leaf sums are

$$m(A)=1+\alpha c=6.41962,\qquad m(B)=\alpha+c=4.96469.$$

An inner site with its two leaves has weight $G_A=m(A)^2=41.2116$ or $G_B=c\,m(B)^2=39.9475$. Joining the two halves,

$$Z=G_A^2+G_B^2+2\alpha G_AG_B=1698.4+1595.8+11010.4=14304.6.$$

**Marginals.** Dividing the terms of $Z$ by $Z$ gives the inner pair:

$$p(AA)=0.11873,\quad p(AB)=p(BA)=0.38486,\quad p(BB)=0.11156.$$

An inner site is thus $A$ with probability $0.50359$ and $B$ with probability $0.49641$. Although $\mu$ favours $B$, the inner sites slightly prefer $A$: their leaves favour $A$ by $[m(A)/m(B)]^2=1.672$, which outweighs $c=1.621$.

By (3), a leaf next to an inner $A$ is $B$ with probability $\alpha c/m(A)=0.84423$. Multiplying by $0.503586$ gives $0.42514$ for inner $A$, leaf $B$. In the same way, inner $B$ and leaf $A$ have joint probability $0.33436$.

**One configuration.** Let one inner site be $A$ with two $B$ leaves, and the other $B$ with two $A$ leaves. All five bonds are unlike and there are three $B$ atoms, so $H=-5(10)-3(4)=-62$ zJ. The Boltzmann formula gives

$$P=e^{62/8.28389}/14304.6=0.1244.$$

Formula (1), with $d_i-1=2$ on the inner sites and 0 on the leaves, gives

$$P=\frac{0.38486\,(0.42514)^2(0.33436)^2}{(0.50359)^2(0.49641)^2}=0.1244.$$

**Entropy and free energy.** The inner pair has entropy $1.2327$, each inner–leaf pair $1.2245$, and each inner site $0.6931$. By (5),

$$S=1.2327+4(1.2245)-2\cdot2(0.6931)=3.3583.$$

Summing $-P\ln P$ over the 64 configurations gives the same value. The six point entropies add up to $4.0977$; the difference, $0.7394$, is the entropy lost to correlation. With $\langle H\rangle=-51.4436$ zJ,

$$F=-51.4436-8.28389(3.35826)=-79.263\ \text{zJ}=-494.72\ \text{meV}.$$

A numerical minimisation of (2) by a quasi-Newton method, over the eleven free parameters of consistent marginals, also gives $-79.263$ zJ.

**A trial state.** Let every site be $A$ or $B$ with probability $\tfrac12$, without correlation. On average half of the five bonds are unlike and three atoms are $B$, so

$$F_{\rm pair}=-25-12-6kT\ln2=-71.452\ \text{zJ}.$$

This is $7.811$ zJ above the minimum. Evaluating $D$ directly from the 64 probabilities gives $0.94295$, and $kT\,D=7.811$ zJ, as (6) requires.

## Closing the chain

Now join the ends of a chain of $N\ge3$ equal sites, with equal bonds and $\varepsilon(\sigma,\sigma')=\varepsilon(\sigma',\sigma)$. Every site has $d_i=2$. Define the symmetric, positive transfer matrix

$$T(\sigma,\sigma')=e^{-[\varepsilon(\sigma,\sigma')+\frac12h(\sigma)+\frac12h(\sigma')]/kT}.$$

Its largest eigenvalue $\lambda_+$ has a positive eigenvector $u$, which we normalise by $\sum u^2=1$. Set

$$q(\sigma,\sigma')=\frac{u(\sigma)T(\sigma,\sigma')u(\sigma')}{\lambda_+}.$$

Since $Tu=\lambda_+u$, both point marginals of $q$ are $q_1=u^2$.

Numbering sites round the ring, (2) becomes

$$\frac{F_{\rm pair}}{kT}=\sum_i\sum_{\sigma,\sigma'}b_{i,i+1}\ln\frac{b_{i,i+1}(\sigma,\sigma')}{b_i(\sigma)\,T(\sigma,\sigma')}.$$

Insert $-\ln T=-\ln\lambda_+-\ln q+\ln u(\sigma)+\ln u(\sigma')$. Each site belongs to two bonds, so the $u$ terms add up to $\sum_i\langle\ln u^2\rangle_{b_i}=\sum_i\langle\ln q_1\rangle_{b_i}$. Therefore

$$\frac{F_{\rm pair}}{kT}=-N\ln\lambda_++\sum_i\sum_{\sigma,\sigma'}b_{i,i+1}\ln\frac{b_{i,i+1}/b_i}{q/q_1}.$$

For each $i$ and $\sigma$, the last sum compares two conditional distributions. It has the form of $D$ and is non-negative; it vanishes for $b=q$. The pair minimum is $-NkT\ln\lambda_+$.

The true partition function is $Z=\mathrm{Tr}\,T^N$, which for two species is $\lambda_+^N+\lambda_-^N$. Hence

$$F_{\rm ring}-F_{\rm pair}^{\min}=-kT\ln\!\big[1+(\lambda_-/\lambda_+)^N\big].\tag{7}$$

The pair product built from the minimising marginals $q$, which differ from the ring's own pair marginals unless $\lambda_-=0$, misses normalisation by the same factor. In $\prod_i q(\sigma_i,\sigma_{i+1})/q_1(\sigma_i)$ the $u$ factors cancel round the ring, leaving $\prod_iT/\lambda_+^N$, whose sum is $1+(\lambda_-/\lambda_+)^N$ instead of 1.

With the parameters above, $\lambda_+=5.5788$ and $\lambda_-=-2.9581$. The difference (7) is $+1.337$ zJ for $N=3$, $-0.630$ zJ for $N=4$ and $-0.004$ zJ for $N=12$. For $N=3$ the pair minimum lies below the true free energy, so it is no longer an upper bound. On a ring the construction of $Q$ fails, so $F_{\rm pair}[b]$ need not be the free energy of a trial distribution (for uncorrelated $b$ it still is), and (6) gives no general bound. By (7) the difference is positive for every odd $N$ when $\lambda_-<0$, which holds here for any $w>0$, since $\lambda_+\lambda_-=\det T=c(1-\alpha^2)$. With the present parameters the minimising marginals cannot even be realised on the triangle. The minimising pair has $q(AB)=0.3805$, so three bonds would contain $3\cdot2\cdot0.3805=2.283$ unlike pairs on average. A triangle with two species has at most two unlike bonds in any configuration. These marginals are locally consistent, but no distribution on the triangle has them. This count does not decide the sign: at $w=0$ it is $6q_1(A)q_1(B)\le\tfrac32$, so for small $w>0$ it stays below two, while (7) is still positive.

Since $|\lambda_-|<\lambda_+$, the error vanishes as $N\to\infty$. The infinite chain has free energy $-kT\ln\lambda_+=-14.240$ zJ per site. An open chain has the same limit: its partition function is $v^{\mathsf T}T^{N-1}v$ with $v=e^{-h/2kT}$, and $v\cdot u>0$, so $\lambda_+$ dominates.

## Other limits of the result

**Fixed composition.** Fixing the number of $B$ atoms adds a constraint that is not a sum of bond and site terms. A leaf then depends on the whole tree, and (3) fails. To measure the failure, take any distribution $R$ on the tree and build $Q$ from its marginals. Since $\ln Q$ contains pair and point functions alone, its average is the same in $R$ and $Q$, and

$$\sum_\sigma R\ln\frac RQ=-S[R]+S_{\rm pair}\ge0.$$

The pair formula can overestimate the entropy but not underestimate it. In the six-site alloy restricted to three $B$ atoms, the true entropy is $2.262$ and the pair formula gives $2.965$.

**Longer-range interactions.** A further interaction between two sites that are not neighbours acts as an extra bond and closes a path, so the proof no longer applies, unless that interaction is merely a sum of two site terms.

**Lattices of coordination $z$.** The theorem uses the actual bonds and the actual $d_i$. A finite tree has $(N-1)/N$ bonds per site, however strongly it branches. The homogeneous pair functional of a lattice with $z\ge3$ has $z/2$ bonds per site. It is a different functional, and the theorem does not make its minimum the free energy per site of a finite tree.
